# Why Weakly Linked Frenkel-Kontorova Chains Rectify Heat: a program that tests the result

```python
# Result under test: two Frenkel-Kontorova segments L and R, joined by a weak
# spring c and held at temperatures TL and TR, exchange the heat current
#   J = (TL-TR) * (2 c^2 kB/pi) * integral_0^inf Im chi_L(w,TL) Im chi_R(w,TR) dw,
# so they rectify through the temperature dependence of their spectral overlap.
# chi: displacement response of the atom at the link; f: bare on-site curvature;
# F: thermally softened curvature; k: chain spring; a: substrate period;
# gamma: bath friction on every atom. SI units unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_continuous_lyapunov

kB, hbar, eV = const.k, const.hbar, const.e
pi = np.pi
mass = 60 * const.atomic_mass
a = 0.25e-9
k = 1.0
c = 0.25
f_left, f_right = 23.0, 20.0
gamma = 0.3e12
T_hot, T_cold = 450.0, 150.0
T_mid = 0.5 * (T_hot + T_cold)
dT = T_hot - T_cold
n = 6                                  # atoms per segment
omega = np.linspace(0.0, 40e12, 8001)


def segment_matrix(onsite, link):
    """Stiffness of one segment; first atom tied to a wall, last atom at the link."""
    size = len(onsite)
    K = np.diag(onsite + 2 * k) - k * (np.eye(size, k=1) + np.eye(size, k=-1))
    K[-1, -1] += link - k
    return K


def softened_onsite(f, T):
    """Self-consistent Gaussian on-site curvatures of a finite segment."""
    onsite = np.full(n, f)
    for _ in range(200):
        variance = kB * T * np.diag(np.linalg.inv(segment_matrix(onsite, c)))
        onsite = f * np.exp(-2 * pi**2 * variance / a**2)
    return onsite


def im_chi(K, damping=gamma):
    lam, vec = np.linalg.eigh(K)
    den = lam[:, None] - mass * omega**2 - 1j * mass * damping * omega
    return np.sum(vec[-1][:, None]**2 / den, axis=0).imag


def conductance(im_l, im_r, w, link):
    return 2 * link**2 * kB / pi * np.sum(im_l * im_r) * (w[1] - w[0])


def gaussian_G(TL, TR, damping=gamma):
    KL = segment_matrix(softened_onsite(f_left, TL), c)
    KR = segment_matrix(softened_onsite(f_right, TR), c)
    return conductance(im_chi(KL, damping), im_chi(KR, damping), omega, c)


# ---- Overlap formula against the exact covariance of a harmonic network ----
def harmonic_flux(onsite_l, onsite_r, TL, TR, link):
    K = np.zeros((2 * n, 2 * n))
    K[:n, :n] = segment_matrix(onsite_l, link)
    K[n:, n:] = segment_matrix(onsite_r, link)[::-1, ::-1]
    K[n - 1, n] = K[n, n - 1] = -link
    # velocities in m/s, times in ps, displacements in 1e-12 m
    g = gamma * 1e-12
    eye = np.eye(2 * n)
    A = np.block([[0 * eye, eye], [-K / mass * 1e-24, -g * eye]])
    D = np.zeros((4 * n, 4 * n))
    temps = np.r_[np.full(n, TL), np.full(n, TR)]
    D[2 * n:, 2 * n:] = np.diag(2 * g * kB * temps / mass)
    cov = solve_continuous_lyapunov(A, -D)
    return link * cov[n - 1, 2 * n + n] * 1e-12


fixed_l = softened_onsite(f_left, T_hot)
fixed_r = softened_onsite(f_right, T_cold)
harmonic_ratio = {}
for link in (0.02, c):
    exact = harmonic_flux(fixed_l, fixed_r, T_hot, T_cold, link)
    formula = dT * conductance(im_chi(segment_matrix(fixed_l, link)),
                               im_chi(segment_matrix(fixed_r, link)), omega, link)
    harmonic_ratio[link] = exact / formula
assert abs(harmonic_ratio[0.02] - 1) < 0.01
flux_fwd = harmonic_flux(fixed_l, fixed_r, T_hot, T_cold, c)
flux_rev = -harmonic_flux(fixed_l, fixed_r, T_cold, T_hot, c)
harmonic_rect = flux_fwd / flux_rev
assert abs(harmonic_rect - 1) < 1e-6


# ---- Softened bands of long chains ----
def bulk_F(f, T):
    F = f
    for _ in range(300):
        F = f * np.exp(-2 * pi**2 * kB * T / (a**2 * np.sqrt(F * (F + 4 * k))))
    return F


q = 2 * pi * np.arange(400) / 400
ring_sum = np.mean(1 / (f_left + 4 * k * np.sin(q / 2)**2))
assert abs(ring_sum * np.sqrt(f_left * (f_left + 4 * k)) - 1) < 1e-9
slopes = []
for f in (f_left, f_right):
    slope = -2 * pi**2 * kB / a**2 * np.sqrt(f / (f + 4 * k))
    assert abs((bulk_F(f, 1.0) - f) / slope - 1) < 0.01
    slopes.append(slope)
band = {(s, T): (bulk_F(f, T), bulk_F(f, T) + 4 * k)
        for s, f in (("L", f_left), ("R", f_right)) for T in (T_cold, T_mid, T_hot)}
shared = {}
for name, TL, TR in (("forward", T_hot, T_cold), ("equal", T_mid, T_mid),
                     ("reverse", T_cold, T_hot)):
    shared[name] = band["R", TR][1] - band["L", TL][0]   # negative means a gap
assert shared["forward"] > shared["equal"] > shared["reverse"]

# ---- Gaussian theory: large bias, small bias, equal softening rates ----
G_gauss = [gaussian_G(T_hot, T_cold), gaussian_G(T_cold, T_hot), gaussian_G(T_mid, T_mid)]
delta = 10.0
G_up, G_down = gaussian_G(T_mid + delta, T_mid - delta), gaussian_G(T_mid - delta, T_mid + delta)
change_up, change_down = G_up / G_gauss[2] - 1, G_down / G_gauss[2] - 1
assert change_up > 0 > change_down
assert abs(change_up + change_down) < 0.2 * (change_up - change_down)
common_slope = -2 * pi**2 * kB / a**2


def equal_rate_G(TL, TR):
    KL = segment_matrix(np.full(n, f_left + common_slope * TL), c)
    KR = segment_matrix(np.full(n, f_right + common_slope * TR), c)
    return conductance(im_chi(KL), im_chi(KR), omega, c)


equal_rate_rect = equal_rate_G(T_hot, T_cold) / equal_rate_G(T_cold, T_hot)
assert equal_rate_rect > 1.2

# ---- Langevin dynamics of the full anharmonic chains ----
# Columns: linked forward, linked reverse, unlinked forward, unlinked reverse,
# unlinked equal. "Unlinked" drops only the cross term -c*xL*xR.
# Displacements in units of a, times in ps, single precision for speed.
rng = np.random.default_rng(7)
copies, dt, burn, steps, stride = 1000, 0.01, 1500, 8000, 5
TL_list = np.array([T_hot, T_cold, T_hot, T_cold, T_mid])
TR_list = np.array([T_cold, T_hot, T_cold, T_hot, T_mid])
temps = np.vstack([np.tile(TL_list, (n, 1)), np.tile(TR_list, (n, 1))])[:, :, None]
decay = float(np.exp(-gamma * 1e-12 * dt))
kick = (np.sqrt(1 - decay**2) * np.sqrt(kB * temps / mass) / a * 1e-12).astype(np.float32)
rate = 1e-24 / mass
amp = (-np.r_[np.full(n, f_left), np.full(n, f_right)] * rate / (2 * pi))
amp = amp.astype(np.float32)[:, None, None]
bonds = np.full(2 * n - 1, k * rate)
bonds[n - 1] = c * rate
bonds = bonds.astype(np.float32)[:, None, None]
k_rate, c_rate, two_pi, half = float(k * rate), float(c * rate), float(2 * pi), 0.5 * dt


def acceleration(y):
    acc = np.sin(two_pi * y)
    acc *= amp
    pull = y[1:] - y[:-1]
    pull *= bonds
    acc[:-1] += pull
    acc[1:] -= pull
    acc[0] -= k_rate * y[0]
    acc[-1] -= k_rate * y[-1]
    acc[n - 1, 2:] -= c_rate * y[n, 2:]
    acc[n, 2:] -= c_rate * y[n - 1, 2:]
    return acc


y = np.zeros((2 * n, 5, copies), dtype=np.float32)
v = np.zeros_like(y)
acc = acceleration(y)
flux_sum = np.zeros((4, copies))
ends = np.zeros((steps // stride, 2, 3, copies), dtype=np.float32)
for step in range(burn + steps):
    v += half * acc
    y += half * v
    v *= decay
    noise = rng.standard_normal((2 * n, copies), dtype=np.float32)
    v += kick * noise[:, None, :]
    y += half * v
    acc = acceleration(y)
    v += half * acc
    if step >= burn:
        flux_sum += y[n - 1, :4] * v[n, :4] - y[n, :4] * v[n - 1, :4]
        if (step - burn) % stride == 0:
            ends[(step - burn) // stride] = y[n - 1:n + 1, 2:]
flux = 0.5 * c * a**2 * 1e12 * flux_sum / steps

# Direct currents; the unlinked copy has zero mean current and serves to cut noise
J_direct, J_error = [], []
for col, sign in ((0, 1), (1, -1)):
    linked, free = sign * flux[col], sign * flux[col + 2]
    weight = np.cov(linked, free)[0, 1] / np.var(free, ddof=1)
    sample = linked - weight * free
    J_direct.append(sample.mean())
    J_error.append(sample.std(ddof=1) / np.sqrt(copies))

# Spectra of the unlinked ends, and response from fluctuation-dissipation
samples = steps // stride
dt_s = dt * stride * 1e-12
window = np.hanning(samples)[:, None]
w_md = 2 * pi * np.fft.rfftfreq(samples, dt_s)
T_ends = np.array([TL_list[2:], TR_list[2:]])
im_md = np.zeros((2, 3, len(w_md)))
cos_md = np.zeros((2, 3))
for side in range(2):
    for col in range(3):
        x = ends[:, side, col].astype(float)
        power = np.mean(np.abs(np.fft.rfft(x * window, axis=0))**2, axis=1)
        S = power * a**2 * dt_s / np.sum(window**2)
        im_md[side, col] = w_md * S / (2 * kB * T_ends[side, col])
        cos_md[side, col] = np.mean(np.cos(2 * pi * x))
G_md = [conductance(im_md[0, j], im_md[1, j], w_md, c) for j in range(3)]
hop_fraction = np.mean(np.abs(ends) > 0.5)
assert hop_fraction < 0.01
for j in range(2):
    J_formula = G_md[j] * dT
    assert J_error[j] < 0.25 * J_direct[j]
    # four standard errors plus an allowance for higher orders in c
    assert abs(J_direct[j] - J_formula) < 4 * J_error[j] + 0.12 * J_formula
assert J_direct[0] - J_direct[1] > 5 * np.hypot(*J_error)
assert G_md[0] > G_md[2] > G_md[1]
rect_direct = J_direct[0] / J_direct[1]
rect_error = rect_direct * np.hypot(J_error[0] / J_direct[0], J_error[1] / J_direct[1])
rect_overlap = G_md[0] / G_md[1]

# Thermal softening: Gaussian theory against dynamics, and shift of the spectra
cos_gauss = np.array([[softened_onsite(f, T)[-1] / f for T in row]
                      for f, row in zip((f_left, f_right), T_ends)])
assert np.max(np.abs(cos_md - cos_gauss)) < 0.01
inside = (w_md > 4e12) & (w_md < 24e12)
wi = w_md[inside]
center = mass * np.sum(wi**3 * im_md[:, :, inside], axis=2) / np.sum(wi * im_md[:, :, inside], axis=2)
shift_seen = center[:, 0] - center[:, 1]
shift_rule = np.array([f_left, f_right]) * (cos_md[:, 0] - cos_md[:, 1])
assert np.max(np.abs(shift_seen - shift_rule)) < 0.2

# Remove the shifts but keep the thermal changes of shape
recentered = np.zeros_like(im_md)
for side in range(2):
    for col in range(3):
        move = np.sqrt(center[side, col] / mass) - np.sqrt(center[side, 2] / mass)
        recentered[side, col] = np.interp(w_md + move, w_md, im_md[side, col], left=0, right=0)
shape_rect = (conductance(recentered[0, 0], recentered[1, 0], w_md, c)
              / conductance(recentered[0, 1], recentered[1, 1], w_md, c))
assert shape_rect < np.sqrt(rect_overlap)

# ---- Size of neglected effects ----
w = omega[1:]


def bose_flux(TL, TR):
    il = im_chi(segment_matrix(softened_onsite(f_left, TL), c))[1:]
    ir = im_chi(segment_matrix(softened_onsite(f_right, TR), c))[1:]
    occupation = 1 / np.expm1(hbar * w / (kB * TL)) - 1 / np.expm1(hbar * w / (kB * TR))
    return abs(2 * c**2 / pi * np.sum(hbar * w * il * ir * occupation) * (w[1] - w[0]))


bose_fwd, bose_rev = bose_flux(T_hot, T_cold), bose_flux(T_cold, T_hot)
half_quantum = hbar * np.sqrt(f_left / mass) / (2 * kB * T_cold)
zero_point = half_quantum / np.tanh(half_quantum)
rect_friction = gaussian_G(T_hot, T_cold, 2 * gamma) / gaussian_G(T_cold, T_hot, 2 * gamma)
edges = np.sqrt(np.array(band["R", T_cold]) / mass) / (2 * pi)
ballistic = kB * (edges[1] - edges[0])
kappa_metal = 100.0                    # rough bulk metal value, W/(m K); too high across one period, where carriers are ballistic
bypass = kappa_metal * a / G_md[0]


# ---- Printed numbers ----
def thz(pair):
    return "%.3f to %.3f THz" % tuple(np.sqrt(np.array(pair) / mass) / (2 * pi) / 1e12)


print("atom mass %.0f u; period %.2f nm; atoms per segment %d" % (mass / const.atomic_mass, a * 1e9, n))
print("chain spring k %.2f N/m; link spring c %.2f N/m" % (k, c))
print("bare on-site curvature: L %.1f, R %.1f N/m" % (f_left, f_right))
print("on-site barrier: L %.3f, R %.3f eV" % tuple(f * a**2 / (2 * pi**2) / eV for f in (f_left, f_right)))
print("bath friction %.2f 1/ps; baths %.0f K and %.0f K" % (gamma * 1e-12, T_hot, T_cold))
print("initial softening slope: L %.3f, R %.3f mN/m per K" % tuple(1e3 * s for s in slopes))
for s in ("L", "R"):
    for T in (T_cold, T_mid, T_hot):
        print("long chain %s at %.0f K: F = %.2f N/m, band %s" % (s, T, band[s, T][0], thz(band[s, T])))
for name in shared:
    print("band overlap in m*w^2, %s: %.2f N/m (negative = gap)" % (name, shared[name]))
print("harmonic exact/overlap current: %.4f at c=0.02 N/m, %.4f at c=%.2f N/m"
      % (harmonic_ratio[0.02], harmonic_ratio[c], c))
print("harmonic chains, fixed bands: rectification ratio %.6f" % harmonic_rect)
for side, s in enumerate(("L", "R")):
    for col in range(3):
        print("end atom %s at %.0f K: <cos> dynamics %.4f, Gaussian %.4f; centre %.2f N/m"
              % (s, T_ends[side, col], cos_md[side, col], cos_gauss[side, col], center[side, col]))
print("centre, forward minus reverse: L %.2f, R %.2f N/m" % tuple(shift_seen))
print("same from f*<cos>: L %.2f, R %.2f N/m" % tuple(shift_rule))
for j, name in enumerate(("forward (L hot)", "reverse (R hot)", "equal baths")):
    print("G %s: simulated spectra %.4f, Gaussian theory %.4f pW/K" % (name, G_md[j] * 1e12, G_gauss[j] * 1e12))
for j, name in enumerate(("forward", "reverse")):
    print("current %s: direct %.2f +- %.2f pW, overlap formula %.2f pW"
          % (name, J_direct[j] * 1e12, J_error[j] * 1e12, G_md[j] * dT * 1e12))
print("rectification ratio, direct (only roughly known; error ignores noise shared by both directions): %.2f +- %.2f" % (rect_direct, rect_error))
print("rectification ratio, overlap of simulated spectra: %.2f" % rect_overlap)
print("rectification ratio, Gaussian theory: %.2f" % (G_gauss[0] / G_gauss[1]))
print("ratio with shifts removed, shapes kept: %.2f" % shape_rect)
print("ratio with equal softening rates imposed: %.2f" % equal_rate_rect)
print("small bias +-%.0f K about %.0f K: G changes %.2f %% and %.2f %%"
      % (delta, T_mid, 100 * change_up, 100 * change_down))
print("Bose/classical current: forward %.3f, reverse %.3f"
      % (bose_fwd / (G_gauss[0] * dT), bose_rev / (G_gauss[1] * dT)))
print("Gaussian-theory ratio with Bose occupation but classical softening (no zero-point motion): %.2f" % (bose_fwd / bose_rev))
print("quantum/classical <x^2> of L site at %.0f K: %.3f" % (T_cold, zero_point))
print("fraction of end positions beyond half a period in short runs started in the wells (not equilibrium): %.1e" % hop_fraction)
print("Gaussian-theory ratio with friction doubled: %.2f" % rect_friction)
print("ballistic conductance limit of cold R chain: %.2f pW/K" % (ballistic * 1e12))
print("forward link conductance / ballistic limit: %.3f" % (G_md[0] / ballistic))
print("metal bypass / link, overestimated by using bulk %.0f W/(m K) over one period: %.1e" % (kappa_metal, bypass))
print("success")
```

Output:

```
atom mass 60 u; period 0.25 nm; atoms per segment 6
chain spring k 1.00 N/m; link spring c 0.25 N/m
bare on-site curvature: L 23.0, R 20.0 N/m
on-site barrier: L 0.455, R 0.395 eV
bath friction 0.30 1/ps; baths 450 K and 150 K
initial softening slope: L -4.025, R -3.981 mN/m per K
long chain L at 150 K: F = 22.39 N/m, band 2.386 to 2.590 THz
long chain L at 300 K: F = 21.76 N/m, band 2.352 to 2.559 THz
long chain L at 450 K: F = 21.12 N/m, band 2.317 to 2.527 THz
long chain R at 150 K: F = 19.40 N/m, band 2.221 to 2.439 THz
long chain R at 300 K: F = 18.77 N/m, band 2.185 to 2.406 THz
long chain R at 450 K: F = 18.13 N/m, band 2.147 to 2.372 THz
band overlap in m*w^2, forward: 2.27 N/m (negative = gap)
band overlap in m*w^2, equal: 1.01 N/m (negative = gap)
band overlap in m*w^2, reverse: -0.26 N/m (negative = gap)
harmonic exact/overlap current: 0.9997 at c=0.02 N/m, 0.9528 at c=0.25 N/m
harmonic chains, fixed bands: rectification ratio 1.000000
end atom L at 450 K: <cos> dynamics 0.9159, Gaussian 0.9156; centre 22.58 N/m
end atom L at 150 K: <cos> dynamics 0.9730, Gaussian 0.9726; centre 23.90 N/m
end atom L at 300 K: <cos> dynamics 0.9452, Gaussian 0.9446; centre 23.25 N/m
end atom R at 150 K: <cos> dynamics 0.9690, Gaussian 0.9687; centre 20.93 N/m
end atom R at 450 K: <cos> dynamics 0.9036, Gaussian 0.9032; centre 19.62 N/m
end atom R at 300 K: <cos> dynamics 0.9371, Gaussian 0.9365; centre 20.31 N/m
centre, forward minus reverse: L -1.33, R 1.31 N/m
same from f*<cos>: L -1.31, R 1.31 N/m
G forward (L hot): simulated spectra 0.1941, Gaussian theory 0.2148 pW/K
G reverse (R hot): simulated spectra 0.0577, Gaussian theory 0.0409 pW/K
G equal baths: simulated spectra 0.1183, Gaussian theory 0.1035 pW/K
current forward: direct 52.55 +- 1.36 pW, overlap formula 58.24 pW
current reverse: direct 17.65 +- 0.47 pW, overlap formula 17.30 pW
rectification ratio, direct (only roughly known; error ignores noise shared by both directions): 2.98 +- 0.11
rectification ratio, overlap of simulated spectra: 3.37
rectification ratio, Gaussian theory: 5.25
ratio with shifts removed, shapes kept: 0.93
ratio with equal softening rates imposed: 5.29
small bias +-10 K about 300 K: G changes 5.83 % and -5.63 %
Bose/classical current: forward 0.985, reverse 0.985
Gaussian-theory ratio with Bose occupation but classical softening (no zero-point motion): 5.25
quantum/classical <x^2> of L site at 150 K: 1.049
fraction of end positions beyond half a period in short runs started in the wells (not equilibrium): 4.0e-05
Gaussian-theory ratio with friction doubled: 2.98
ballistic conductance limit of cold R chain: 3.01 pW/K
forward link conductance / ballistic limit: 0.064
metal bypass / link, overestimated by using bulk 100 W/(m K) over one period: 1.3e+05
success
```
